# Resonant 1s–2p excitation of helium-4 ions along atomic rows

## Problem

A helium-4 ion that carries one electron moves at constant speed parallel to rows of atoms in a crystal. Along each row the atoms are spaced by $d=0.288$ nm. The ion feels a force that repeats each time it passes an atom, and this periodic force can lift its electron from the 1s to the 2p state.

Neglect every shift of the ion's levels by the crystal. Show that the resonance with the first harmonic of the periodic force occurs at a kinetic energy near 167 keV. Then find how sharp the resonance is, and judge whether the neglect is justified for ions in chromium.

The kinetic energy $T$ is measured in the laboratory, where the crystal is at rest. The nuclear charge is $Z=2$, and $M$ is the mass of the ion, nucleus plus electron. The path is taken as straight and the excitation as weak.

## First estimate by scaling

Without solving for the levels, we know one energy that characterizes the bound electron: its binding energy in the ground state, of order $Z^2R$. Here $R=13.606$ eV is the Rydberg energy, so $Z^2R\approx54.4$ eV. The corresponding period is $h/(Z^2R)$. The force is in step with the electron if the ion covers one spacing in about that time:

$$v_{\rm est}=\frac{Z^2R\,d}{h},\qquad T_{\rm est}=\frac M2\left(\frac{Z^2R\,d}{h}\right)^2 .$$

It is convenient to divide the speed by $c$ and use $hc=1239.842$ eV nm:

$$\frac{v_{\rm est}}{c}=\frac{54.4\times0.288}{1239.842}\approx0.0126 .$$

The rest energy of the ion is $Mc^2=3727.890$ MeV, so $T_{\rm est}=\tfrac12Mc^2(v_{\rm est}/c)^2\approx300$ keV. The estimate also gives the scaling law $T\propto MZ^4d^2$. It cannot give the numerical factor, because the transition energy was replaced by the binding energy.

## Exact solution for free-ion levels

**The transition energy.** Relative to the nucleus, the electron moves in a Coulomb potential with the reduced mass $\mu=m/(1+m/M_{\rm n})$, where $m$ is the electron mass and $M_{\rm n}$ the nuclear mass. The nonrelativistic levels are

$$E_n=-\frac{Z^2R}{n^2}\,\frac{1}{1+m/M_{\rm n}} .$$

The gap between $n=1$ and $n=2$ is therefore

$$\Delta=E_2-E_1=\left(1-\frac14\right)\frac{Z^2R}{1+m/M_{\rm n}}=\frac34\,\frac{Z^2R}{1+m/M_{\rm n}} .$$

Numerically, $3R=40.817$ eV. The mass ratio $m/M_{\rm n}\approx1.37\times10^{-4}$ lowers this to $\Delta=40.8115$ eV.

**The amplitude from a row.** Let $w(t)$ be the matrix element between 2p and 1s of the perturbation by one atom, passed at $t=0$. The next atoms are passed at times $jd/v$, with $j=1,2,\dots$, so $N$ atoms give

$$W(t)=\sum_{j=0}^{N-1}w\!\left(t-\frac{jd}{v}\right).$$

For weak excitation the 1s amplitude stays close to one. The Schrödinger equation then gives the 2p amplitude

$$A=-\frac{i}{\hbar}\int_{-\infty}^{\infty}W(t)\,e^{i\Delta t/\hbar}\,dt .$$

In the term with index $j$, substitute $t=t'+jd/v$. The integral over $t'$ is the same for every atom, and only a phase factor remains:

$$A=A_1\sum_{j=0}^{N-1}e^{ij\varphi},\qquad A_1=-\frac i\hbar\int_{-\infty}^{\infty}w(t')e^{i\Delta t'/\hbar}dt',\qquad \varphi=\frac{\Delta\,d}{\hbar v}.$$

The geometric sum equals $(1-e^{iN\varphi})/(1-e^{i\varphi})$. Since $|1-e^{ix}|^2=2-2\cos x=4\sin^2(x/2)$, the excitation probability is

$$P=|A_1|^2\,\frac{\sin^2(N\varphi/2)}{\sin^2(\varphi/2)} .$$

**The resonance condition.** When $\varphi=2\pi k$ with a positive integer $k$, all terms of the sum equal one and $P=N^2|A_1|^2$. The atoms then act in phase. Using $\hbar=h/2\pi$, the condition $\Delta d/(\hbar v)=2\pi k$ becomes

$$k\,\frac{v}{d}=\frac{\Delta}{h},\qquad v_k=\frac{\Delta\,d}{kh},\qquad T_k=\frac{M}{2k^2}\left(\frac{\Delta\,d}{h}\right)^2 .$$

The frequency $v/d$ is the rate at which atoms are passed, and $k$ is the harmonic of that rate. A resonance is visible only if $A_1$, or its sum over several neighbouring rows, does not vanish there. The variation of $A_1$ with speed also displaces the maximum when $N$ is finite. The displacement can reach a few keV for a handful of atoms and becomes small for a long row.

**The number.** For $k=1$,

$$\frac{v}{c}=\frac{\Delta\,d}{hc}=\frac{40.8115\times0.288}{1239.842}=0.009480,$$

$$T_1=\frac12\,(3727.890\ {\rm MeV})\,(0.009480)^2=167.5\ {\rm keV}=2.684\times10^{-14}\ {\rm J}.$$

The speed is $2.842\times10^6$ m/s, and $9.868\times10^{15}$ atoms are passed per second.

Because $T\propto d^2$, a small relative error in $d$ is doubled in $T$. A spacing quoted as 0.288 nm may lie between 0.2875 and 0.2885 nm, which correspond to 166.9 and 168.1 keV. "Near 167 keV" is therefore correct to the accuracy of the data. The second harmonic lies at one quarter of the energy, 41.88 keV.

**Where the energy comes from.** The crystal at rest supplies momentum but, being very heavy, practically no energy. The excitation energy is taken from the ion's motion. Write $\mathcal M=Mc^2$, let $p$ be the initial momentum, and set $P_c=pc$ and $G=hc/d$. The first harmonic changes the momentum along the row by $h/d$. With transverse recoil neglected, energy conservation reads

$$\sqrt{P_c^2+\mathcal M^2}=\sqrt{(P_c-G)^2+(\mathcal M+\Delta)^2}.$$

Squaring and cancelling $P_c^2+\mathcal M^2$ gives

$$0=-2P_cG+G^2+2\mathcal M\Delta+\Delta^2,\qquad P_c=\frac{2\mathcal M\Delta+\Delta^2+G^2}{2G}.$$

The leading term $P_c=\mathcal M\Delta/G$ is the earlier condition $v/c=\Delta d/(hc)$. With the full momentum and the relativistic kinetic energy, the resonance lies at 167.530 keV, only about 0.02 keV higher. The relativistic fine structure changes the gap by at most 2.72 meV, which is another 0.022 keV. Neither matters at the accuracy of $d$.

## Comparison of estimate and solution

The two results differ because the 2p electron is still bound by one quarter of the ground-state binding energy. Their ratio, apart from the small reduced-mass correction, is

$$\frac{T_1}{T_{\rm est}}=\left(\frac{\Delta}{Z^2R}\right)^2\approx\left(\frac34\right)^2=\frac9{16}.$$

This turns 300 keV into about 168 keV. The scaling estimate has the right dependence on mass, charge and spacing. Its error of a factor 1.8 arises because an error in the gap enters the energy squared. The same squaring makes the resonance sensitive to crystal level shifts.

## Width of the resonance

**A finite row.** Let $v=v_1(1+\delta)$ with $|\delta|\ll1$. Then $\varphi\approx2\pi(1-\delta)$, and

$$\sin^2\frac{N\varphi}{2}\approx\sin^2(N\pi\delta),\qquad \sin^2\frac{\varphi}{2}\approx(\pi\delta)^2 .$$

With $u=N\pi\delta$, the probability relative to its maximum is $(\sin u/u)^2$. It falls to one half at $u=\pm1.392$. The full width in $\delta$ is thus $2\times1.392/(\pi N)=0.886/N$. Since $T\propto v^2$, the relative width in energy is twice this:

$$\frac{\Delta T}{T_1}=\frac{2\times0.886}{N}.$$

For $N=60$ this gives 4.95 keV. As a test, the first-order amplitude was integrated along an explicit channel formed by four chromium rows of 60 atoms each. The path was held straight, 0.03 nm off the channel axis, and the transverse field of a screened atomic potential was used with free-ion levels. Over this length the rows would steer a real ion back to the axis, so the calculation tests the formula and does not describe a real trajectory. The maxima lay at 167.5 and 41.88 keV, and the first had a full width of 4.95 keV.

**Loss of the electron.** Collisions can remove the electron before it has passed many atoms. Suppose that both states are lost at the same rate $\Gamma=v/L$, where $L$ is the mean path before loss. The time available then has the distribution $\Gamma e^{-\Gamma t}$. Let $\eta=2\pi v/d-\Delta/\hbar$ be the detuning. A harmonic drive acting for a time $t$ gives a probability proportional to

$$\left|\int_0^t e^{i\eta t'}dt'\right|^2=\frac{2(1-\cos\eta t)}{\eta^2}.$$

Its average follows from $\int_0^\infty\Gamma e^{-\Gamma t}\cos\eta t\,dt=\Gamma^2/(\Gamma^2+\eta^2)$:

$$\overline P\propto\frac{2}{\eta^2}\left(1-\frac{\Gamma^2}{\Gamma^2+\eta^2}\right)=\frac{2}{\Gamma^2+\eta^2}.$$

Half the maximum is reached at $\eta=\pm\Gamma$, so the full width in $\eta$ is $2v/L$. Division by $2\pi v/d$ gives the relative width in speed, $d/(\pi L)$. The relative width in energy is $2d/(\pi L)$.

## Chromium: what the free-ion model leaves out

Body-centred cubic chromium has a cube edge of roughly 0.288 nm, which is also the period of its $\langle100\rangle$ rows. An ion energy of some 100 to 200 keV is within the range of ordinary implanters. The kinematics therefore suit this metal, but the neglected effects may be large.

**Lifetime of the bound electron.** A cube contains two atoms, so the atomic density is $2/d^3=83.72$ nm$^{-3}$. Take a rough loss cross-section of $10^{-16}$ cm$^2$, or 0.01 nm$^2$. Then

$$L=\frac1{83.72\times0.01}\ {\rm nm}\approx1.2\ {\rm nm},$$

only about four spacings. For weak excitation the formula gives a full width of about 26 keV, and an explicit sum over path lengths, with $A_1$ held fixed, agrees within one per cent. The resonance is broad, not a sharp line at 167.5 keV. A channelled ion may keep its electron longer, which would reduce this contribution to the width. Capture of a second electron, which would also end the process, is not included. If the more weakly bound 2p electron is lost faster than the 1s electron, the assumption of equal rates fails.

**Symmetry of the channel.** Around a $\langle100\rangle$ channel axis there are four rows at a distance of 0.144 nm. Two of them are displaced by $d/2$ along the axis. This displacement multiplies their first harmonic by $e^{-i\pi}=-1$, so on the axis the first harmonic of the potential cancels. The transverse field there vanishes because opposite rows pull equally. In the dipole approximation an ion exactly on the axis is thus not excited by the first harmonic.

Now place the ion 0.03 nm off the axis, towards one row. Write the transverse field as $F_0+2F_1\cos(2\pi z/d)+\dots$, where $z$ is the position along the row.

The first harmonic also has a field along the row. Let $X$ and $Y$ be the distances from the axis towards the two pairs of rows. A quarter turn about the axis exchanges the pairs and reverses the sign of the first harmonic of the potential, so near the axis this harmonic varies as $X^2-Y^2$. At $Y=0$ its field along the row is therefore smaller than its transverse field by the factor $(2\pi/d)X^2/(2X)=\pi X/d\approx0.33$. It would add roughly a tenth to the first-order probability and is left out. With the Molière potential for the atoms, $F_1=71.3$ V/nm. The 1s–2p dipole length is 0.01971 nm, which gives, in the dipole approximation, a coupling

$$\kappa=0.01971\times71.3\ {\rm eV}\approx1.4\ {\rm eV}.$$

At resonance the first-order probability after the path $L$ is $(\kappa L/\hbar v)^2\approx0.8$. This is not small, so the assumption of weak excitation fails at this position. For two levels and the resonant term alone, the amplitudes obey $i\hbar\dot c_p=\kappa c_s$ and $i\hbar\dot c_s=\kappa c_p$. Starting in 1s, the probability is $\sin^2(\kappa t/\hbar)$. With $\kappa L/\hbar v\approx0.9$ it is about 0.6. First order therefore overestimates the excitation, even within this simplified model. Strong coupling also broadens the resonance. Averaged over the loss times, the two-level probability is proportional to $1/(\Gamma^2+\eta^2+4\kappa^2/\hbar^2)$, so the weak-excitation width grows by the factor $\sqrt{1+4(\kappa L/\hbar v)^2}\approx2$, to roughly 50 keV.

**The mean field of the rows.** At the same position the constant part of the field of the four nearest rows is $F_0\approx106$ V/nm. It mixes the degenerate 2s and 2p states. The matrix element of position along the field has magnitude $3a_0/Z$, where $a_0$ is the Bohr radius, so the coupling energy is $s=3ea_0F_0/Z=8.4$ eV. The two-state matrix has zeros on its diagonal and $s$ off it, up to a sign. Its eigenvalues satisfy $E^2=s^2$, so in this two-state model the levels move by $\pm8.4$ eV. To first order in the shift,

$$\delta T=\frac{2T_1s}{\Delta}\approx69\ {\rm keV}$$

in either direction. This number is a measure of the neglect, not a corrected resonance position. The field is in fact too strong for the $n=2$ level to stay bound in the usual sense. In a uniform field $F$ the electron's potential energy along the direction of the pull is $-Zb/x-eFx$, with $b=1.44$ eV nm. Its maximum, $-2\sqrt{ZbeF}$, sinks to the free $n=2$ level at $-13.6$ eV when $F\approx16$ V/nm. At 106 V/nm no barrier holds the electron, and it can pass from the 2p state to the neighbouring atoms. The mean radius of the free 2p orbit is 0.132 nm, while the nearest row is only 0.114 nm away. The field varies strongly across such an orbit, and the dipole picture itself is doubtful.

**Screening by the metal's electrons.** The electrons of the metal weaken the attraction between the nucleus and its bound electron. A simple model is, in atomic units,

$$V(r)=-\frac{Z}{r}e^{-r/\lambda}=-\frac Zr+\frac Z\lambda-\frac{Zr}{2\lambda^2}+\dots$$

The constant $Z/\lambda$ raises both levels equally and leaves the gap unchanged. The next term lowers the larger orbit more. The mean radii follow from the radial probability densities:

$$\langle r\rangle_{1s}=4Z^3\int_0^\infty r^3e^{-2Zr}dr=\frac3{2Z},\qquad
\langle r\rangle_{2p}=\frac{Z^5}{24}\int_0^\infty r^5e^{-Zr}dr=\frac5Z .$$

For weak screening the gap therefore changes by

$$\delta\Delta=-\frac{Z}{2\lambda^2}\left(\frac5Z-\frac3{2Z}\right)=-\frac{7}{4\lambda^2}.$$

The charge $Z$ has cancelled. Screening narrows the gap and lowers the resonance energy.

A rough screening length is $\lambda=v/\omega_p$, the distance the ion travels during the response time $1/\omega_p$ of an electron gas with plasma frequency $\omega_p$. This replaces the true dynamic response by a static, isotropic one, and it presumes an ion faster than the electrons of the gas. With six electrons per atom the ion is only about as fast as the fastest of them, so that case is no more than an indication. Two electron densities show how strongly the result depends on this choice:

- With six valence electrons per atom and the speed held at its free-ion resonance value, $\lambda=0.071$ nm. In this potential a 2p state exists only for $\lambda$ above 0.120 nm, so there is no bound 2p level and no 1s–2p resonance.
- With one electron per atom, the speed and $\lambda$ can be made consistent with each other. The result is $\lambda=0.156$ nm, a gap of 36.64 eV and a resonance at 135 keV. The weak-screening formula would reduce the gap by about 5.5 eV, whereas diagonalization gives 4.2 eV, so higher terms already matter.

At the free-ion resonance speed, the model loses its bound 2p level when the density exceeds about 2.1 electrons per atom.

**Smaller effects.** With a rough stopping power of 0.3 keV/nm, the ion loses 0.36 keV over the path $L$. Thermal displacements $x$ along the row, with rough root-mean-square size $\sigma=0.006$ nm, multiply the first harmonic by the average of $e^{2\pi ix/d}$. For a Gaussian distribution this is $e^{-(2\pi\sigma/d)^2/2}=0.9915$. Displacements along the row alone thus weaken the harmonic by less than one per cent. Sideways displacements act in the opposite direction, because the field rises steeply towards a row, and their effect is similarly small here. The period is unchanged.

The value 167.5 keV is thus a firm consequence of free-ion levels and the spacing, but not a prediction of a measured peak in chromium. Neglecting the level shifts is not justified in chromium: in these estimates the crystal moves the resonance by tens of keV or removes the bound 2p level altogether. The main values are listed in the numerical output.

## Calculated quantities

```
Row spacing d: 0.288 nm
Planck constant times c: 1239.842 eV nm
Ion rest energy: 3727.890 MeV
Rydberg energy: 13.60569 eV
Free-ion 1s-2p gap: 40.8115 eV
Gap by diagonalization: 40.812 eV
Resonant speed: 2.8420e+06 m/s
Speed / speed of light: 0.009480
Row passing frequency: 9.8682e+15 Hz
First-harmonic energy: 167.51 keV
First-harmonic energy: 2.6839e-14 J
Second-harmonic energy: 41.88 keV
Energy for d=0.2875 nm: 166.93 keV
Energy for d=0.2885 nm: 168.10 keV
Energy with recoil and relativity: 167.530 keV
Largest fine-structure gap shift: 2.72 meV
Its effect on ion energy: 0.022 keV
Atoms per row in explicit test: 60
Explicit first peak: 167.5 keV
Explicit second peak: 41.88 keV
Width number for finite row: 0.8859
Explicit finite-row full width: 4.95 keV
Formula finite-row full width: 4.95 keV
Chosen off-axis distance: 0.030 nm
Channel axis to row: 0.144 nm
Mean 2p radius, free ion: 0.132 nm
Off-axis first-harmonic field: 71.26 V/nm
1s-2p dipole length: 0.01971 nm
First-harmonic coupling: 1.405 eV
Off-axis mean field: 105.9 V/nm
Linear Stark shift, plus or minus: 8.405 eV
Stark effect on ion energy: 69 keV
Rough loss cross-section: 1e-16 cm2
Chromium atom density: 83.72 nm^-3
Mean loss path: 1.194 nm
Explicit loss-limited full width: 25.9 keV
Formula loss-limited full width: 25.7 keV
First-order probability over loss path: 0.8042
Screening length, 6 electrons/atom: 0.07108 nm
Lowest length binding 2p: 0.1202 nm
Density limit for bound 2p: 2.099 electrons/atom
Screening length, 1 electron/atom: 0.1563 nm
Screened gap, 1 electron/atom: 36.64 eV
Screened resonance, 1 electron/atom: 135.0 keV
Rough stopping power: 0.3 keV/nm
Energy lost over loss path: 0.36 keV
Rough thermal displacement: 0.006 nm
Thermal harmonic factor: 0.9915
```
